# Polar-Optical Energy Loss and Electron Runaway in a Parabolic Band: test program

```python
"""
Zero-temperature polar-optical energy loss in a parabolic band, and runaway.

Result under test: with x = E/(hbar w), the energy loss per path length is
    S = e F0 g(x),  g(x) = arccosh(sqrt(x))/x for x > 1, zero below,
    F0 = e m w (1/eps_inf - 1/eps_s) / (4 pi eps0 hbar).
The maximum of g lies at x = cosh(u)^2 with 2 u tanh(u) = 1.
F_c = F0 g_max is the threshold for straight motion along the field when
the loss acts as a smooth average force. Emissions are discrete, so many
electrons can pass the maximum below F_c even without deflection.
E: electron energy, m: band mass, w: phonon angular frequency,
eps_inf, eps_s: high-frequency and static relative permittivities.
Simulation units: energy hbar w, length hbar w/(e F0),
speed sqrt(2 hbar w/m), wave number sqrt(2 m hbar w)/hbar.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

e, hbar, eps0, kB = const.e, const.hbar, const.epsilon_0, const.k

# Round model parameters, regime of a GaN channel (rough typical values)
mass_ratio, phonon_eV, eps_inf, eps_s = 0.2, 0.09, 5.3, 9.0
valley_eV, gap_eV, breakdown_MVcm = 2.0, 3.4, 3.0
nonparabolicity_per_eV = 0.2
density_cm3 = 1e17
deformation_eV, elastic_GPa = 8.0, 400.0

m = mass_ratio * const.m_e
phonon = phonon_eV * e
omega = phonon / hbar
inv_eps_p = 1 / eps_inf - 1 / eps_s
F0 = e * m * omega * inv_eps_p / (4 * np.pi * eps0 * hbar)
to_MVcm = 1e-8


def g(x):
    """Reduced energy loss per path length."""
    safe = np.maximum(x, 1.0)
    return np.arccosh(np.sqrt(safe)) / safe


def forward_loss(x):
    """Inverse momentum-loss length times 2E/(e F0), emission only."""
    safe = np.maximum(x, 1.0)
    return np.where(x > 1, np.sqrt(1 - 1 / safe) + g(safe), 0.0)


def golden_rule(energy, nonpar=0.0, absorb=False):
    """Scattering rate (one phonon present if absorbing), relative
    momentum-loss rate and speed, by quadrature over final angles."""
    final = energy + phonon if absorb else energy - phonon
    k = np.sqrt(2 * m * energy * (1 + nonpar * energy)) / hbar
    kf = np.sqrt(2 * m * final * (1 + nonpar * final)) / hbar
    speed = hbar * k / (m * (1 + 2 * nonpar * energy))
    speed_f = hbar * kf / (m * (1 + 2 * nonpar * final))
    ratio = kf / k
    coupling = e**2 * phonon * inv_eps_p / (2 * eps0)
    states = 2 * np.pi * kf**2 / ((2 * np.pi)**3 * hbar * speed_f)
    factor = 2 * np.pi / hbar * coupling * states / k**2
    total = quad(lambda c: 1 / (1 + ratio**2 - 2 * ratio * c),
                 -1, 1, limit=300)[0]
    moment = quad(lambda c: (1 - ratio * c)
                  / (1 + ratio**2 - 2 * ratio * c), -1, 1, limit=300)[0]
    return factor * total, factor * moment, speed


# Coupling strength against the loss function of a damped polar lattice
damping = 1e-3
w_lo = np.sqrt(eps_s / eps_inf)


def loss_function(w):
    eps = eps_inf + (eps_s - eps_inf) / (1 - w**2 - 1j * damping * w)
    return (-1 / eps).imag


edges = [0, w_lo - 0.05, w_lo - 0.005, w_lo, w_lo + 0.005, w_lo + 0.05, 20]
weight = sum(quad(loss_function, a, b, limit=300)[0]
             for a, b in zip(edges[:-1], edges[1:]))
weight_expected = np.pi / 2 * w_lo * inv_eps_p
assert abs(weight / weight_expected - 1) < 2e-3  # finite damping

# Energy loss, momentum loss and absorption against angular quadrature
for x in (1.05, 1.5, 2.5, 6.0, 25.0):
    rate, momentum_rate, speed = golden_rule(x * phonon)
    assert abs(phonon * rate / speed / (e * F0 * g(x)) - 1) < 1e-6
    expected = e * F0 / (2 * x * phonon) * forward_loss(x)
    assert abs(momentum_rate / speed / expected - 1) < 1e-6
for x in (0.3, 1.0, 4.0):
    rate, _, speed = golden_rule(x * phonon, absorb=True)
    expected = e * F0 * np.arcsinh(np.sqrt(x)) / x
    assert abs(phonon * rate / speed / expected - 1) < 1e-6
assert abs(g(1e5) / (np.log(4e5) / 2e5) - 1) < 1e-4

# Maximum: analytic condition against a search on the quadrature result
u_peak = brentq(lambda u: 2 * u * np.tanh(u) - 1, 0.1, 2)
x_peak = np.cosh(u_peak)**2
g_peak = g(x_peak)
Fc = F0 * g_peak


def numerical_loss(x, nonpar=0.0):
    rate, _, speed = golden_rule(x * phonon, nonpar)
    return phonon * rate / speed


search = minimize_scalar(lambda x: -numerical_loss(x) / (e * F0),
                         bounds=(1.01, 8), method="bounded",
                         options={"xatol": 1e-7})
assert abs(search.x - x_peak) < 1e-3
assert abs(-search.fun - g_peak) < 1e-6

# Balance points for straight motion with smooth averaged loss, and their
# stability in that equation
field_part = 0.8
f_low = field_part * g_peak
x_low = brentq(lambda x: g(x) - f_low, 1, x_peak)
x_high = brentq(lambda x: g(x) - f_low, x_peak, 100)


def straight_energy(f, start, length=300):
    sol = solve_ivp(lambda s, y: f - g(y), (0, length), [start],
                    max_step=0.5, rtol=1e-8, atol=1e-9)
    return sol.y[0, -1]


assert abs(straight_energy(f_low, 0.0) - x_low) < 1e-4
assert abs(straight_energy(f_low, 0.95 * x_high) - x_low) < 1e-4
assert straight_energy(f_low, 1.05 * x_high) > 3 * x_high
assert straight_energy(1.1 * g_peak, 0.0) > 20

# Threshold estimate with momentum loss, all electrons at one energy
shell = minimize_scalar(lambda x: -np.sqrt(g(x) * forward_loss(x)),
                        bounds=(1.01, 10), method="bounded")
x_shell, f_shell = shell.x, -shell.fun
assert f_shell > g_peak

# Monte Carlo with full angular deflection; the last group starts hot
rng = np.random.default_rng(7)
fields = np.array([0.2, 0.4, 0.6, 1.0, 0.2])
hot_start = 400.0
n_el, dt, n_steps = 3000, 0.05, 6000
f_all = np.repeat(fields, n_el)
kz = np.zeros(f_all.size)
kp = np.zeros(f_all.size)
kp[-n_el:] = np.sqrt(hot_start)
rate_cap = 0.67  # bound on arccosh(sqrt(x))/sqrt(x)
energy_record, friction_record = [], []
for step in range(1, n_steps + 1):
    kz += 0.5 * f_all * dt
    if step % 20 == 0:
        x_all = kz**2 + kp**2
        energy_record.append(x_all.reshape(-1, n_el).mean(axis=1))
        friction = kz[:n_el] * forward_loss(x_all[:n_el])
        friction /= 2 * np.sqrt(x_all[:n_el])
        friction_record.append(friction.mean())
    pick = np.flatnonzero(rng.random(f_all.size) < rate_cap * dt)
    x = kz[pick]**2 + kp[pick]**2
    rate = g(x) * np.sqrt(x)
    accept = (x > 1) & (rng.random(x.size) * rate_cap < rate)
    pick, x = pick[accept], x[accept]
    k, kf = np.sqrt(x), np.sqrt(x - 1)
    q_min, q_max = 1 / (k + kf), k + kf
    q = q_min * (q_max / q_min)**rng.random(x.size)
    cos_turn = np.clip((k**2 + kf**2 - q**2)
                       / np.maximum(2 * k * kf, 1e-12), -1, 1)
    cos_old = np.clip(kz[pick] / k, -1, 1)
    azimuth = 2 * np.pi * rng.random(x.size)
    cos_new = cos_old * cos_turn + np.cos(azimuth) * np.sqrt(
        (1 - cos_old**2) * (1 - cos_turn**2))
    cos_new = np.clip(cos_new, -1, 1)
    kz[pick] = kf * cos_new
    kp[pick] = kf * np.sqrt(1 - cos_new**2)
record = np.array(energy_record)
early, late = record[100:200].mean(axis=0), record[200:].mean(axis=0)
above = ((kz**2 + kp**2).reshape(-1, n_el)
         > valley_eV / phonon_eV).mean(axis=1)
friction_mean = np.mean(friction_record[100:])
assert abs(late[0] - early[0]) < 0.1 and above[0] < 0.02
assert abs(friction_mean / (fields[0] / 2) - 1) < 0.03  # sampling noise
assert above[3] > 0.9 and late[3] > 1.5 * early[3]
assert late[4] > 1.1 * hot_start

# Sizes of neglected effects; the shifts of the peak loss do not measure the
# effect on runaway. Nonparabolicity moves the peak by only about 5%, but it
# roughly doubles the loss at 2 eV, strongly reduces escape at 0.4 F0 and
# makes the hot group at 0.2 F0 cool instead of running away.
def thermal_peak(temperature):
    n_ph = 1 / np.expm1(phonon / (kB * temperature))
    res = minimize_scalar(
        lambda x: -((n_ph + 1) * g(x)
                    - n_ph * np.arcsinh(np.sqrt(x)) / x),
        bounds=(1.01, 10), method="bounded")
    return n_ph, -res.fun * F0


n300, F300 = thermal_peak(300)
n450, F450 = thermal_peak(450)
bend = nonparabolicity_per_eV / e
F_bent = -minimize_scalar(lambda x: -numerical_loss(x, bend) / (e * F0),
                          bounds=(1.01, 8), method="bounded").fun * F0
rate_peak, momentum_peak, speed_peak = golden_rule(x_peak * phonon)
polaron = (e**2 * inv_eps_p / (4 * np.pi * eps0 * hbar)
           * np.sqrt(m / (2 * phonon)))
acoustic_length = (np.pi * hbar**4 * elastic_GPa * 1e9
                   / (m**2 * (deformation_eV * e)**2 * kB * 300))
x_valley = valley_eV / phonon_eV
polar_valley = 2 * valley_eV / F0 / forward_loss(x_valley)
density = density_cm3 * 1e6
fermi = hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * m)
plasmon = hbar * np.sqrt(density * e**2 / (m * eps0 * eps_inf))
length_unit = phonon / (e * F0)
time_unit = length_unit / np.sqrt(2 * phonon / m)
escape = quad(lambda x: 1 / (2 * g_peak - g(x)), x_peak, x_valley)[0]

print(f"band mass: {mass_ratio} electron masses")
print(f"phonon energy: {phonon_eV} eV")
print(f"eps_inf, eps_s: {eps_inf}, {eps_s}")
print(f"1/eps_inf - 1/eps_s: {inv_eps_p:.5f}")
print(f"loss-function weight, numeric/formula: {weight/weight_expected:.5f}")
print(f"field scale F0: {F0*to_MVcm:.4f} MV/cm")
print(f"u at maximum: {u_peak:.5f}")
print(f"x at maximum: {x_peak:.5f}")
print(f"g at maximum: {g_peak:.5f}")
print(f"x, g from quadrature search: {search.x:.5f}, {-search.fun:.5f}")
print(f"energy at maximum loss: {x_peak*phonon_eV:.4f} eV")
print(f"smooth-loss straight threshold Fc: {Fc*to_MVcm:.4f} MV/cm")
print(f"maximum loss per path: {Fc*1e-9:.5f} eV/nm")
print(f"speed at maximum loss: {speed_peak*100:.3e} cm/s")
print(f"emission rate at maximum loss: {rate_peak:.3e} 1/s")
print(f"field for smooth-loss balance points: {field_part} Fc")
print(f"that field: {field_part*Fc*to_MVcm:.4f} MV/cm")
print(f"lower (stable) balance energy: {x_low*phonon_eV:.4f} eV")
print(f"upper (unstable) balance energy: {x_high*phonon_eV:.4f} eV")
print(f"shell threshold / F0: {f_shell:.4f}")
print(f"shell threshold field: {f_shell*F0*to_MVcm:.4f} MV/cm")
print(f"energy at shell threshold: {x_shell*phonon_eV:.4f} eV")
print(f"straight path, peak to {valley_eV} eV at 2Fc: "
      f"{escape*length_unit*1e9:.1f} nm")
print(f"simulation: {n_el} electrons per group, "
      f"{n_steps*dt*time_unit*1e12:.3f} ps")
print(f"time windows: {100*time_unit*1e12:.3f}, {200*time_unit*1e12:.3f}, "
      f"{300*time_unit*1e12:.3f} ps")
for i, f in enumerate(fields):
    start = hot_start * phonon_eV if i == 4 else 0.0
    print(f"F={f:.1f} F0={f*F0*to_MVcm:.4f} MV/cm, start {start:.1f} eV:")
    print(f"  mean energy early, late: {early[i]*phonon_eV:.4f}, "
          f"{late[i]*phonon_eV:.4f} eV; above {valley_eV} eV: {above[i]:.4f}")
print(f"momentum loss/field force at 0.2 F0: {friction_mean/0.1:.4f}")
print(f"phonon number at 300, 450 K: {n300:.4f}, {n450:.4f}")
print(f"peak net loss field at 300 K: {F300*to_MVcm:.4f} MV/cm")
print(f"peak net loss field at 450 K: {F450*to_MVcm:.4f} MV/cm")
print(f"nonparabolicity (rough): {nonparabolicity_per_eV} 1/eV")
print(f"nonparabolic, peak loss field only: {F_bent*to_MVcm:.4f} MV/cm")
print(f"Froehlich coupling constant: {polaron:.4f}")
print(f"hbar*rate at maximum loss: {hbar*rate_peak/e:.4f} eV")
print(f"polar momentum-loss length at maximum: "
      f"{speed_peak/momentum_peak*1e9:.2f} nm")
print(f"same length at {valley_eV} eV: {polar_valley*1e9:.1f} nm")
print(f"acoustic inputs (rough): {deformation_eV} eV, {elastic_GPa} GPa")
print(f"acoustic mean free path, 300 K: {acoustic_length*1e9:.0f} nm")
print(f"electron density: {density_cm3:.1e} 1/cm3")
print(f"Fermi energy, plasma energy: {fermi/e:.4f}, {plasmon/e:.4f} eV")
print(f"upper valley, gap (rough): {valley_eV}, {gap_eV} eV")
print(f"breakdown field (rough): {breakdown_MVcm} MV/cm")
print(f"breakdown field / Fc: {breakdown_MVcm/(Fc*to_MVcm):.1f}")
print("all assertions hold")
```

Running it gives:

```
band mass: 0.2 electron masses
phonon energy: 0.09 eV
eps_inf, eps_s: 5.3, 9.0
1/eps_inf - 1/eps_s: 0.07757
loss-function weight, numeric/formula: 0.99975
field scale F0: 0.2638 MV/cm
u at maximum: 0.77170
x at maximum: 1.72354
g at maximum: 0.44774
x, g from quadrature search: 1.72354, 0.44774
energy at maximum loss: 0.1551 eV
smooth-loss straight threshold Fc: 0.1181 MV/cm
maximum loss per path: 0.01181 eV/nm
speed at maximum loss: 5.223e+07 cm/s
emission rate at maximum loss: 6.856e+13 1/s
field for smooth-loss balance points: 0.8 Fc
that field: 0.0945 MV/cm
lower (stable) balance energy: 0.1075 eV
upper (unstable) balance energy: 0.3079 eV
shell threshold / F0: 0.7113
shell threshold field: 0.1877 MV/cm
energy at shell threshold: 0.1833 eV
straight path, peak to 2.0 eV at 2Fc: 101.5 nm
simulation: 3000 electrons per group, 2.572 ps
time windows: 0.857, 1.715, 2.572 ps
F=0.2 F0=0.0528 MV/cm, start 0.0 eV:
  mean energy early, late: 0.0691, 0.0689 eV; above 2.0 eV: 0.0000
F=0.4 F0=0.1055 MV/cm, start 0.0 eV:
  mean energy early, late: 0.9295, 2.7503 eV; above 2.0 eV: 0.1733
F=0.6 F0=0.1583 MV/cm, start 0.0 eV:
  mean energy early, late: 24.2310, 77.5508 eV; above 2.0 eV: 0.9363
F=1.0 F0=0.2638 MV/cm, start 0.0 eV:
  mean energy early, late: 196.2732, 545.9713 eV; above 2.0 eV: 0.9993
F=0.2 F0=0.0528 MV/cm, start 36.0 eV:
  mean energy early, late: 43.4615, 51.8047 eV; above 2.0 eV: 0.9913
momentum loss/field force at 0.2 F0: 0.9987
phonon number at 300, 450 K: 0.0317, 0.1089
peak net loss field at 300 K: 0.1166 MV/cm
peak net loss field at 450 K: 0.1132 MV/cm
nonparabolicity (rough): 0.2 1/eV
nonparabolic, peak loss field only: 0.1236 MV/cm
Froehlich coupling constant: 0.4265
hbar*rate at maximum loss: 0.0451 eV
polar momentum-loss length at maximum: 10.73 nm
same length at 2.0 eV: 140.7 nm
acoustic inputs (rough): 8.0 eV, 400.0 GPa
acoustic mean free path, 300 K: 688 nm
electron density: 1.0e+17 1/cm3
Fermi energy, plasma energy: 0.0039, 0.0114 eV
upper valley, gap (rough): 2.0, 3.4 eV
breakdown field (rough): 3.0 MV/cm
breakdown field / Fc: 25.4
all assertions hold
```
